# Delta1 electrons in iron are not simply s electrons: verification in Python

```python
"""
Result under test: for k along the fourfold axis z of a bcc crystal, a Delta1
Bloch state (invariant under C4v) mixes s, pz and dz2 and no other s, p, d orbital.
Model: orthogonal tight binding, two neighbour shells, rough iron-like parameters.
Symbols: a = cubic lattice constant (angstrom), k = wavevector (1/angstrom),
energies in eV, spin = +1 majority, -1 minority.
Hopping keys: ss, sp, sd, then pps/ppp (pp sigma/pi), pds/pdp, dds/ddp/ddd.
The full 9x9 Hamiltonian uses numerically rotated orbitals; the 3x3 Delta1
block uses closed formulas. The two are compared.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit

names = ["s", "px", "py", "pz", "dxy", "dyz", "dzx", "dx2-y2", "dz2"]
D1 = [0, 3, 8]
OTHER = [1, 2, 4, 5, 6, 7]
a = 2.9
E_s, E_p, E_d_mean, exchange = 3.8, 11.0, -0.65, 2.2
electrons = 8.0
V1 = dict(ss=-1.2, sp=1.6, sd=-0.8, pps=2.2, ppp=-0.2, pds=-0.9, pdp=0.4,
          dds=-0.65, ddp=0.40, ddd=-0.08)
V2 = dict(ss=-0.4, sp=0.7, sd=-0.5, pps=1.2, ppp=0.0, pds=-0.4, pdp=0.1,
          dds=-0.35, ddp=0.10, ddd=0.0)
kT = const.k * 300.0 / const.e
k_H = 2 * np.pi / a


def real_harmonics(p):
    """Real s, p, d harmonics as homogeneous polynomials, equal norm on the sphere."""
    x, y, z = p.T
    r2 = x * x + y * y + z * z
    q3, q15, q5 = np.sqrt([3.0, 15.0, 5.0])
    return np.array([np.ones_like(x), q3 * x, q3 * y, q3 * z, q15 * x * y,
                     q15 * y * z, q15 * z * x, q15 / 2 * (x * x - y * y),
                     q5 / 2 * (3 * z * z - r2)]).T


rng = np.random.default_rng(1)
points = rng.normal(size=(80, 3))
points /= np.linalg.norm(points, axis=1)[:, None]
values = real_harmonics(points)


def orbital_rotation(Q):
    """Column i holds the image of orbital i under the orthogonal map Q."""
    return np.linalg.lstsq(values, real_harmonics(points @ Q), rcond=None)[0]


# --- symmetry of the orbitals, from the action on functions ---
quarter = np.array([[0., -1, 0], [1, 0, 0], [0, 0, 1]])
mirror_x = np.diag([-1., 1, 1])
group = [np.linalg.matrix_power(quarter, n) @ m
         for n in range(4) for m in (np.eye(3), mirror_x)]
reps = [orbital_rotation(g) for g in group]
projector = sum(reps) / 8
expected = np.zeros((9, 9))
expected[D1, D1] = 1
assert np.allclose(projector, expected, atol=1e-10)
flip = orbital_rotation(np.diag([1., 1, -1]))
assert abs(flip[3, 3] + 1) < 1e-10


def is_invariant(f):
    return all(np.allclose(f(*(points @ g).T), f(*points.T), atol=1e-10)
               for g in group)


assert is_invariant(lambda x, y, z: 5 * z**3 - 3 * z * (x*x + y*y + z*z))
assert is_invariant(lambda x, y, z: x**4 - 6 * x*x*y*y + y**4)
assert not is_invariant(lambda x, y, z: x * y * (x*x - y*y))
assert not is_invariant(lambda x, y, z: z * (x*x - y*y))


# --- full Hamiltonian from rotated bond matrices ---
def bond_hopping(R, v):
    """<i at 0|H|j at R> for the crystal orbitals."""
    u = R / np.linalg.norm(R)
    helper = np.eye(3)[np.argmin(abs(u))]
    e1 = np.cross(helper, u)
    e1 /= np.linalg.norm(e1)
    D = orbital_rotation(np.column_stack([e1, np.cross(u, e1), u]))
    B = np.diag([v["ss"], v["ppp"], v["ppp"], v["pps"], v["ddd"],
                 v["ddp"], v["ddp"], v["ddd"], v["dds"]])
    B[0, 3], B[3, 0] = v["sp"], -v["sp"]
    B[0, 8] = B[8, 0] = v["sd"]
    B[3, 8], B[8, 3] = v["pds"], -v["pds"]
    for p_orb, d_orb in ((1, 6), (2, 5)):
        B[p_orb, d_orb], B[d_orb, p_orb] = v["pdp"], -v["pdp"]
    return D @ B @ D.T


shell1 = [np.array(t) * a / 2 for t in itertools.product((-1., 1.), repeat=3)]
shell2 = [sgn * a * e for e in np.eye(3) for sgn in (1., -1.)]
R_all = np.array(shell1 + shell2)
T_all = np.array([bond_hopping(R, V1) for R in shell1]
                 + [bond_hopping(R, V2) for R in shell2])
assert np.max(abs(T_all[:8, 0, 8])) < 1e-10      # dz2 node on the cube diagonal
assert np.max(abs(T_all[8:, 0, 8])) > 0.1


def onsite(spin):
    E_d = E_d_mean - spin * exchange / 2
    return np.diag([E_s] + [E_p] * 3 + [E_d] * 5)


def H_full(kvecs, spin):
    kvecs = np.atleast_2d(kvecs)
    phase = np.exp(1j * kvecs @ R_all.T)
    return onsite(spin) + np.einsum("kr,rij->kij", phase, T_all)


def delta1_block(k, spin, mix=1.0):
    """Closed formulas in the order s, pz, dz2; mix scales inter-orbital terms."""
    t = k * a / 2
    c, s, c2, s2 = np.cos(t), np.sin(t), np.cos(2 * t), np.sin(2 * t)
    E_d = E_d_mean - spin * exchange / 2
    ss = E_s + 8 * V1["ss"] * c + V2["ss"] * (4 + 2 * c2)
    zz = (E_p + 8 / 3 * (V1["pps"] + 2 * V1["ppp"]) * c
          + 2 * V2["pps"] * c2 + 4 * V2["ppp"])
    dd = (E_d + 8 / 3 * (2 * V1["ddp"] + V1["ddd"]) * c
          + V2["dds"] * (1 + 2 * c2) + 3 * V2["ddd"])
    sz = 1j * mix * (8 / np.sqrt(3) * V1["sp"] * s + 2 * V2["sp"] * s2)
    zd = 1j * mix * (16 / 3 * V1["pdp"] * s + 2 * V2["pds"] * s2)
    sd = mix * 2 * V2["sd"] * (c2 - 1)
    return np.array([[ss, sz, sd], [-sz, zz, zd], [sd, -zd, dd]])


for spin in (1, -1):
    for k in (0.0, 0.31, 0.87, 1.5, k_H):
        H = H_full([0, 0, k], spin)[0]
        assert np.allclose(H, H.conj().T, atol=1e-10)
        assert np.allclose(H[np.ix_(D1, D1)], delta1_block(k, spin), atol=1e-9)
        assert np.max(abs(H[np.ix_(D1, OTHER)])) < 1e-9
        assert all(np.allclose(D @ H, H @ D, atol=1e-9) for D in reps)
        if k in (0.0, k_H):
            block = H[np.ix_(D1, D1)]
            assert np.max(abs(block - np.diag(np.diag(block)))) < 1e-9
tilted = H_full([0.3, 0, 0.87], 1)[0]
assert np.max(abs(tilted[np.ix_(D1, OTHER)])) > 0.01   # off the axis the rule fails


# --- Fermi level by filling the bands ---
def fill_bands(n):
    f = (np.arange(n) + 0.5) / n
    frac = np.array(list(itertools.product(f, repeat=3)))
    recip = k_H * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
    bands = [np.linalg.eigvalsh(H_full(frac @ recip, s)) for s in (1, -1)]

    def count(mu):
        return [expit(-(b - mu) / kT).sum() / n**3 for b in bands]
    mu = brentq(lambda m: sum(count(m)) - electrons, -8, 8)
    return mu, count(mu)


E_F_coarse, _ = fill_bands(14)
E_F, (n_up, n_down) = fill_bands(18)
assert abs(E_F - E_F_coarse) < 0.05


# --- majority Delta1 state at the Fermi level ---
def crossing(energy, mix=1.0):
    k = brentq(lambda q: np.linalg.eigvalsh(delta1_block(q, 1, mix))[1] - energy,
               0.0, k_H)
    vec = np.linalg.eigh(delta1_block(k, 1, mix))[1][:, 1]
    return k, vec * np.exp(-1j * np.angle(vec[0]))


k_grid = np.linspace(0, k_H, 801)
maj = np.array([np.linalg.eigvalsh(delta1_block(k, 1)) for k in k_grid])
mino = np.array([np.linalg.eigvalsh(delta1_block(k, -1)) for k in k_grid])
assert np.sum(np.diff(np.sign(maj - E_F), axis=0) != 0) == 1
assert mino[:, 0].max() < E_F < mino[:, 1].min()
k_F, c = crossing(E_F)
w = abs(c)**2
psi = np.zeros(9, complex)
psi[D1] = c
H_F = H_full([0, 0, k_F], 1)[0]
assert np.allclose(H_F @ psi, E_F * psi, atol=1e-8)
assert abs(c[1].real) < 1e-9 and abs(c[2].imag) < 1e-9
assert w.min() > 0.005

# velocity: expectation value against a finite difference of the band energy
dH = np.einsum("r,rij->ij", 1j * R_all[:, 2] * np.exp(1j * k_F * R_all[:, 2]), T_all)
velocity = (psi.conj() @ dH @ psi).real
own = float(abs(psi)**2 @ np.diag(dH).real)
h = 1e-4
slope = (np.linalg.eigvalsh(delta1_block(k_F + h, 1))[1]
         - np.linalg.eigvalsh(delta1_block(k_F - h, 1))[1]) / (2 * h)
assert abs(velocity - slope) < 1e-5

# --- overlap with an s-like barrier layer, by quadrature over Gaussians ---
axis = np.arange(-6, 6.001, 0.25)
grid = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
width, height, shift = 0.5, 2.2, 0.5
orbs = real_harmonics(grid) * np.exp(-width * (grid**2).sum(1))[:, None]
orbs /= np.sqrt((orbs**2).sum(0) * 0.25**3)
s_norm = (2 * width / np.pi)**0.75


def layer_overlap(dx):
    layer = np.zeros(len(grid))
    for i, j in itertools.product((-1, 0, 1), repeat=2):
        site = np.array([i * a + dx, j * a, height])
        layer += s_norm * np.exp(-width * ((grid - site)**2).sum(1))
    return layer @ orbs * 0.25**3


overlap, overlap_shifted = layer_overlap(0.0), layer_overlap(shift)
assert np.max(abs(overlap[OTHER])) < 1e-10
assert np.min(abs(overlap[D1])) > 0.01
assert abs(overlap_shifted[1]) > 0.01

# --- effects left out of the model, for the same state ---
xi, phi = 0.06, 1e-4


def generator(axis_index):
    i, j = (axis_index + 1) % 3, (axis_index + 2) % 3

    def rot(angle):
        Q = np.eye(3)
        Q[i, i] = Q[j, j] = np.cos(angle)
        Q[i, j], Q[j, i] = -np.sin(angle), np.sin(angle)
        return orbital_rotation(Q)
    L = 1j * (rot(phi) - rot(-phi)) / (2 * phi)
    L[:4, :] = 0
    L[:, :4] = 0
    return L


Lx, Ly, Lz = (generator(n) for n in range(3))
L2 = Lx @ Lx + Ly @ Ly + Lz @ Lz
assert np.allclose(L2[4:, 4:], 6 * np.eye(5), atol=1e-5)
H_down = H_full([0, 0, k_F], -1)[0]
H_so = np.block([[H_F + xi / 2 * Lz, xi / 2 * (Lx - 1j * Ly)],
                 [xi / 2 * (Lx + 1j * Ly), H_down - xi / 2 * Lz]])


def follow(H, start):
    vecs = np.linalg.eigh(H)[1]
    return vecs[:, np.argmax(abs(start.conj() @ vecs))]


so_state = follow(H_so, np.concatenate([psi, np.zeros(9)]))
so_minority = (abs(so_state[9:])**2).sum()
assert (abs(so_state[OTHER])**2).sum() < 1e-8   # moment along the normal
k_side = 0.1
side_state = follow(H_full([k_side, 0, k_F], 1)[0], psi)
side_leak = (abs(side_state[OTHER])**2).sum()
window = 0.1
w_low, w_high = (abs(crossing(E_F + d)[1])**2 for d in (-window, window))
w_weak, w_strong = (abs(crossing(E_F, m)[1])**2 for m in (0.8, 1.2))
overlap_scale = 30.0
S = np.eye(9) - (H_F - onsite(1)) / overlap_scale
s_val, s_vec = np.linalg.eigh(S)
assert s_val.min() > 0
coef = s_vec @ ((s_vec.conj().T @ psi) / np.sqrt(s_val))
mulliken = (coef.conj() * (S @ coef)).real
assert abs(mulliken.sum() - 1) < 1e-9


def triple(v):
    return "  ".join(f"{x:.3f}" for x in v)


print("Rough iron-like model; weights are in the order s, pz, dz2")
print(f"lattice constant: {a:.2f} angstrom; valence electrons: {electrons:.0f}")
print(f"levels E_s, E_p: {E_s:.2f}, {E_p:.2f} eV")
print(f"level E_d majority, minority: {onsite(1)[8, 8]:.2f}, {onsite(-1)[8, 8]:.2f} eV")
print(f"d exchange splitting: {exchange:.2f} eV")
print("first-shell hoppings (eV):", " ".join(f"{q}={x:g}" for q, x in V1.items()))
print("second-shell hoppings (eV):", " ".join(f"{q}={x:g}" for q, x in V2.items()))
print(f"number of invariant s,p,d orbitals: {np.trace(projector):.0f}")
print("invariant orbitals:", [names[i] for i in range(9) if projector[i, i] > 0.5])
print(f"Fermi level on the model scale: {E_F:.3f} eV")
print(f"Fermi level change, coarser mesh: {E_F_coarse - E_F:.4f} eV")
print(f"majority, minority electrons per atom: {n_up:.2f}, {n_down:.2f}")
print(f"spin moment: {n_up - n_down:.2f} Bohr magnetons per atom")
print(f"majority Delta1 levels at Gamma minus E_F: {triple(maj[0] - E_F)} eV")
print(f"majority Delta1 levels at H minus E_F: {triple(maj[-1] - E_F)} eV")
print(f"k at H: {k_H:.4f} 1/angstrom")
print(f"majority Delta1 crossing k_F: {k_F:.4f} 1/angstrom")
print(f"k_F as a fraction of Gamma-H: {k_F / k_H:.3f}")
block_F = delta1_block(k_F, 1)
print(f"block at k_F, H_ss, H_zz, H_dd: {triple(np.diag(block_F).real)} eV")
print(f"block at k_F, H_sz/i, H_zd/i, H_sd: "
      f"{triple([block_F[0, 1].imag, block_F[1, 2].imag, block_F[0, 2].real])} eV")
print(f"amplitudes: s {c[0].real:.3f}, pz {c[1].imag:.3f} i, dz2 {c[2].real:.3f}")
print(f"weights at the Fermi level: {triple(w)}")
print(f"band velocity dE/dk: {velocity:.3f} eV angstrom")
print(f"band velocity: {velocity * const.e * 1e-10 / const.hbar:.3e} m/s")
print(f"own-orbital part of dE/dk: {own:.3f} eV angstrom")
print(f"cross-orbital part of dE/dk: {velocity - own:.3f} eV angstrom")
print(f"minority Delta1 lower band top minus E_F: {mino[:, 0].max() - E_F:.3f} eV")
print(f"minority Delta1 next band bottom minus E_F: {mino[:, 1].min() - E_F:.3f} eV")
print(f"barrier layer height: {height:.2f} angstrom; "
      f"Gaussian exponent: {width:.2f} 1/angstrom^2")
print(f"barrier overlap with s, pz, dz2: {triple(overlap[D1])}")
print(f"largest barrier overlap with the other six: {np.max(abs(overlap[OTHER])):.1e}")
print(f"px overlap, layer shifted {shift:.2f} angstrom: {overlap_shifted[1]:.3f}")
print(f"spin-orbit constant {xi:.2f} eV: minority weight {so_minority:.2e}")
print(f"in-plane k {k_side:.2f} 1/angstrom: weight on other orbitals {side_leak:.2e}")
print(f"weights {window:.2f} eV below E_F: {triple(w_low)}")
print(f"weights {window:.2f} eV above E_F: {triple(w_high)}")
print(f"weights, inter-orbital terms x 0.8: {triple(w_weak)}")
print(f"weights, inter-orbital terms x 1.2: {triple(w_strong)}")
print(f"overlap model: S = 1 - hopping/({overlap_scale:.0f} eV)")
print(f"Mulliken weights if amplitudes are Loewdin ones: {triple(mulliken[D1])}")
print(f"thermal energy at 300 K: {kT:.4f} eV")
print("all tests passed")
```

It prints:

```
Rough iron-like model; weights are in the order s, pz, dz2
lattice constant: 2.90 angstrom; valence electrons: 8
levels E_s, E_p: 3.80, 11.00 eV
level E_d majority, minority: -1.75, 0.45 eV
d exchange splitting: 2.20 eV
first-shell hoppings (eV): ss=-1.2 sp=1.6 sd=-0.8 pps=2.2 ppp=-0.2 pds=-0.9 pdp=0.4 dds=-0.65 ddp=0.4 ddd=-0.08
second-shell hoppings (eV): ss=-0.4 sp=0.7 sd=-0.5 pps=1.2 ppp=0 pds=-0.4 pdp=0.1 dds=-0.35 ddp=0.1 ddd=0
number of invariant s,p,d orbitals: 3
invariant orbitals: ['s', 'pz', 'dz2']
Fermi level on the model scale: 0.119 eV
Fermi level change, coarser mesh: 0.0486 eV
majority, minority electrons per atom: 5.18, 2.82
spin moment: 2.36 Bohr magnetons per atom
majority Delta1 levels at Gamma minus E_F: -8.319  -0.999  18.081 eV
majority Delta1 levels at H minus E_F: -4.839  8.481  10.881 eV
k at H: 2.1666 1/angstrom
majority Delta1 crossing k_F: 0.8282 1/angstrom
k_F as a fraction of Gamma-H: 0.382
block at k_F, H_ss, H_zz, H_dd: -0.679  10.962  -0.889 eV
block at k_F, H_sz/i, H_zd/i, H_sd: 7.834  1.450  1.739 eV
amplitudes: s 0.391, pz 0.161 i, dz2 0.906
weights at the Fermi level: 0.153  0.026  0.821
band velocity dE/dk: 3.026 eV angstrom
band velocity: 4.598e+05 m/s
own-orbital part of dE/dk: 0.924 eV angstrom
cross-orbital part of dE/dk: 2.102 eV angstrom
minority Delta1 lower band top minus E_F: -2.296 eV
minority Delta1 next band bottom minus E_F: 1.201 eV
barrier layer height: 2.20 angstrom; Gaussian exponent: 0.50 1/angstrom^2
barrier overlap with s, pz, dz2: 0.462  0.718  0.425
largest barrier overlap with the other six: 5.1e-17
px overlap, layer shifted 0.50 angstrom: 0.024
spin-orbit constant 0.06 eV: minority weight 5.05e-02
in-plane k 0.10 1/angstrom: weight on other orbitals 1.42e-03
weights 0.10 eV below E_F: 0.133  0.020  0.847
weights 0.10 eV above E_F: 0.172  0.033  0.795
weights, inter-orbital terms x 0.8: 0.224  0.033  0.742
weights, inter-orbital terms x 1.2: 0.112  0.021  0.867
overlap model: S = 1 - hopping/(30 eV)
Mulliken weights if amplitudes are Loewdin ones: 0.154  0.026  0.820
thermal energy at 300 K: 0.0259 eV
all tests passed
```
